# Finite-size error of a neutral defect frozen in a charged defect's lattice: a program that tests the result

```python
"""
Result under test: a defect relaxed with charge q in a cubic cell of edge L and
then made neutral with its nuclei frozen has, in the cell, an energy too low by
    alpha q^2 e^2 / (8 pi eps0 L) * (1/eps_inf - 1/eps_s)   + O(1/L^3).
alpha   : Madelung constant of a point charge in a uniform background (cubic)
eps_inf : relative permittivity with clamped nuclei
eps_s   : static relative permittivity, nuclei relaxed
q       : charge for which the lattice was relaxed, in units of e
q_new   : charge of the electronic state placed in that frozen lattice
Lattice test units: eps0 = 1, lattice constant = 1, inserted charge = 1.
Example units: eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf


def integer_grid(nmax):
    n = np.arange(-nmax, nmax + 1)
    return np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T


def image_strength(eps_diagonal, nmax=10):
    """Isolated minus periodic value of sum 1/(G.eps.G), unit cell edge.
    For an isotropic medium this is alpha / (4 pi eps)."""
    eps_diagonal = np.asarray(eps_diagonal, float)
    n = integer_grid(nmax)
    n = n[np.any(n != 0, axis=1)]
    form = ((2 * np.pi * n) ** 2) @ eps_diagonal
    tau = 1 / (120 * eps_diagonal.mean())
    periodic = np.sum(np.exp(-form * tau) / form)
    isolated = 1 / (4 * np.pi**1.5 * np.sqrt(tau * np.prod(eps_diagonal)))
    return isolated + tau - periodic


# ---- Madelung constant: reciprocal sum against direct real-space sum ----
alpha = 4 * np.pi * image_strength([1, 1, 1])
alpha_shift = abs(alpha - 4 * np.pi * image_strength([1, 1, 1], 8))
half = 40
sites = integer_grid(half)
distance = np.sqrt(np.sum(sites**2, axis=1))
point_sum = np.sum(1 / distance[distance > 0])
root3 = np.sqrt(3)
unit_cube = 3 * np.log((root3 + 1) / (root3 - 1)) - np.pi / 2
background = unit_cube * (2 * half + 1) ** 2
# pi/6 is the mean potential of neutral cells made of a point and a cube
alpha_direct = -(point_sum - background) + np.pi / 6
assert abs(alpha - alpha_direct) < 1e-4
assert alpha_shift < 1e-8

# ---- Discrete lattice of electronic and ionic dipoles ----
pol_el, pol_ion = 1.8, 1.0      # site polarizabilities
smear = 0.3                     # Gaussian width of every charge and dipole
identity = np.eye(3)


def lattice_run(N, new_charges):
    """Relax around a unit charge, freeze ionic dipoles, change the charge."""
    m = np.fft.fftfreq(N) * N
    k = 2 * np.pi / N * np.array(
        np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T
    g = k[:, None, :] + 2 * np.pi * integer_grid(2)[None, :, :]
    g2 = np.sum(g**2, axis=2)
    nonzero = g2 > 1e-10
    safe = np.where(nonzero, g2, 1.0)
    w = np.where(nonzero, np.exp(-safe * smear**2) / safe, 0.0)
    own_site = (4 * np.pi * smear**2) ** (-1.5) / 3
    T = np.matmul((g * w[..., None]).transpose(0, 2, 1), g)
    T = T - own_site * identity
    phase = np.exp(-0.5j * np.sum(g, axis=2))   # charge at the cube centre
    field = -1j * np.einsum("kg,kgi->ki", w * phase, g) / N**3

    def respond(stiffness, force):
        return np.linalg.solve(T + stiffness * identity,
                               force[..., None])[..., 0]

    total = respond(1 / (pol_el + pol_ion), field)
    ionic = total * pol_ion / (pol_el + pol_ion)

    def energy(charge, p_ion):
        drive = charge * field - np.einsum("kij,kj->ki", T, p_ion)
        p_el = respond(1 / pol_el, drive)
        p = p_el + p_ion
        Tp = np.einsum("kij,kj->ki", T, p)
        interaction = np.sum(p.conj() * Tp).real / 2
        onsite = (np.sum(abs(p_ion) ** 2) / pol_ion
                  + np.sum(abs(p_el) ** 2) / pol_el) / 2
        coupling = charge * np.sum(field.conj() * p).real
        bare = charge**2 * np.sum(w) / (2 * N**3)
        return bare + N**3 * (onsite + interaction - coupling)

    frozen = [energy(c, ionic) for c in new_charges]
    gain = energy(1.0, 0 * ionic) - energy(1.0, ionic)
    t0 = T[0, 0, 0]
    eps_clamped = 1 + 1 / (1 / pol_el + t0)
    eps_static = 1 + 1 / (1 / (pol_el + pol_ion) + t0)
    # polarization carried by ionic displacement at zero macroscopic field
    dressing = 1 - t0 / (1 / pol_el + t0)
    k1 = 2 * np.pi / N
    amplitude = ionic[N * N, 0] * dressing
    q_pol = (-1j * k1 * amplitude * N**3 * np.exp(0.5j * k1)).real
    return frozen, gain, eps_clamped, eps_static, q_pol


small_cells, large_cells = [8, 10, 12, 16], [12, 16, 20, 24]
new_charges = [0.0, 1.0, -1.0, 2.0]
runs = {N: lattice_run(N, new_charges)
        for N in sorted(set(small_cells + large_cells))}
lat_inf, lat_s = runs[24][2], runs[24][3]
for run in runs.values():       # frozen neutral energy = relaxation gain
    assert abs(run[0][0] - run[1]) < 1e-10


def slopes_from(cells):
    """Coefficients of 1/L from energies of four cell sizes."""
    powers = np.array([[1, 1 / N, 1 / N**3, 1 / N**5] for N in cells])
    return np.linalg.solve(powers, np.array([runs[N][0] for N in cells]))[1]


slopes = slopes_from(large_cells)
lat_pekar = 1 / lat_inf - 1 / lat_s
predicted = np.array([-alpha / (8 * np.pi)
                      * ((c - 1) ** 2 * lat_pekar + c**2 / lat_s)
                      for c in new_charges])
error_large = np.max(abs(slopes / predicted - 1))
error_small = np.max(abs(slopes_from(small_cells) / predicted - 1))
assert error_large < 2e-3, (slopes, predicted)
# a truncated expansion improves with cell size, a wrong law does not
assert error_large < error_small / 3, (error_small, error_large)
# electrostatics of the polarization charge alone must fail
electro_only = predicted[0] * (1 - lat_inf / lat_s)
assert abs(slopes[0] / electro_only - 1) > 0.1
k_squared = (2 * np.pi / np.array(large_cells)) ** 2
q_pol_lattice = np.linalg.solve(np.vander(k_squared, 4),
                                np.array([runs[N][4] for N in large_cells]))[-1]
q_pol_formula = -(1 - lat_inf / lat_s)
assert abs(q_pol_lattice - q_pol_formula) < 5e-3

# ---- Worked example: rough values for an amorphous In-Ga-Zn oxide ----
q, eps_inf, eps_s = 2, 4.0, 12.0
sigma, L = 0.15, 1.2                                    # nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
pekar = 1 / eps_inf - 1 / eps_s
kappa = 1 / (eps_s - eps_inf)
P = minimize_scalar(lambda x: kappa * x * x / 2
                    + (1 - x) ** 2 / (2 * eps_inf)).x
frozen_factor = kappa * P**2 + P**2 / eps_inf   # from the energy density
assert abs(P - (1 - eps_inf / eps_s)) < 1e-6
assert abs(frozen_factor - pekar) < 1e-6


def enclosed(r):
    x = r / sigma
    return erf(x / np.sqrt(2)) - np.sqrt(2 / np.pi) * x * np.exp(-x * x / 2)


def radial_energy(start):
    """Frozen neutral energy stored outside radius start, isolated defect."""
    middle = max(20 * sigma, 2 * start)
    inner = quad(lambda r: (enclosed(r) / r) ** 2, start, middle,
                 epsabs=1e-11, limit=200)[0]
    outer = quad(lambda r: (enclosed(r) / r) ** 2, middle, np.inf)[0]
    return q**2 * coulomb / 2 * frozen_factor * (inner + outer)


def cell_energy(edge, nmax=16):
    n = integer_grid(nmax)
    G2 = (2 * np.pi / edge) ** 2 * np.sum(n**2, axis=1)
    G2 = G2[G2 > 0]
    total = np.sum(np.exp(-G2 * sigma**2) / G2)
    return q**2 * 2 * np.pi * coulomb / edge**3 * frozen_factor * total


def leading(edge, charge=0):
    bracket = (charge - q) ** 2 * pekar + charge**2 / eps_s
    return alpha * coulomb / (2 * edge) * bracket


def cubic_term(edge):
    return q**2 * 2 * np.pi * coulomb * sigma**2 / edge**3 * pekar


isolated = radial_energy(1e-6)
edges = [1.0, 1.2, 1.6, 2.4]
raw = [cell_energy(edge) for edge in edges]
for edge, value in zip(edges, raw):
    assert abs(value + leading(edge) - cubic_term(edge) - isolated) < 1e-4
cutoff_shift = max(abs(cell_energy(edge, 13) - value)
                   for edge, value in zip(edges, raw))
assert cutoff_shift < 1e-5

# ---- Sizes of neglected effects, rough inputs ----
strength = q**2 * 2 * np.pi * coulomb / L
tensor_inf = eps_inf * np.array([0.95, 1.0, 1.05])
tensor_s = eps_s * np.array([0.8, 1.0, 1.2])
anisotropic = strength * (image_strength(tensor_inf)
                          - image_strength(tensor_s))
eps_s_high = 16.0
high_eps = leading(L) * (1 / eps_inf - 1 / eps_s_high) / pekar
bulk_modulus, volume_change = 100e9, 0.01               # Pa, nm^3
elastic = (bulk_modulus * (volume_change * 1e-27) ** 2
           / (L * 1e-9) ** 3 / const.e)
r_mid = L / 2
field_mid = coulomb * q / (eps_s * r_mid**2) * 10       # MV/cm
cation_volume, born_charge = 0.03, 2.7                  # nm^3, e
displacement = (q / (4 * np.pi * r_mid**2) * (1 - eps_inf / eps_s)
                * cation_volume / born_charge)
temperature, carriers, mass = 300.0, 1e17, 0.3          # K, cm^-3, m_e
kT = const.k * temperature / const.e
debye = 1e9 * np.sqrt(eps_s * const.epsilon_0 * kT
                      / (const.e * carriers * 1e6))
band_density = 2e-6 * (mass * const.m_e * const.k * temperature
                       / (2 * np.pi * const.hbar**2)) ** 1.5
tail_carriers = radial_energy(debye)
film = 30.0                                             # nm
tail_film = radial_energy(film / 2)
assert abs(tail_film / (q**2 * coulomb * pekar / film) - 1) < 1e-5
phonon = 0.05                                           # eV
spread = np.sqrt(isolated * phonon / np.tanh(phonon / (2 * kT)))
period = const.h / (phonon * const.e) * 1e15
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
fermi = kinetic * (3 * np.pi**2 * q / L**3) ** (2 / 3)
bohr = const.physical_constants["Bohr radius"][0] * 1e9 * eps_s / mass
target = 0.1                                            # eV
edge_needed = leading(1.0) / target
atom_density = 80.0                                     # per nm^3

# ---- Printed results ----
print(f"Madelung constant, reciprocal sum: {alpha:.6f}")
print(f"Madelung constant, direct sum: {alpha_direct:.6f}")
print(f"Madelung shift, cutoff 8 to 10: {alpha_shift:.1e}")
print(f"Lattice model eps_inf, eps_s: {lat_inf:.4f}, {lat_s:.4f}")
for c, s, p in zip(new_charges, slopes, predicted):
    print(f"Lattice 1/L slope, q_new={c:+.0f}: {s:.6f}, formula {p:.6f}")
print(f"Largest relative slope error, cells 8-16: {error_small:.1e}")
print(f"Largest relative slope error, cells 12-24: {error_large:.1e}")
print(f"Slope from electrostatics alone, q_new=0: {electro_only:.6f}")
print(f"Ionic charge before screening, lattice: {q_pol_lattice:.5f} q")
print(f"Ionic charge before screening, formula: {q_pol_formula:.5f} q")
print(f"Example q, eps_inf, eps_s: {q}, {eps_inf:.1f}, {eps_s:.1f}")
print(f"Example Gaussian width, cell edge: {sigma:.2f}, {L:.1f} nm")
print(f"e^2/(4 pi eps0): {coulomb:.6f} eV nm")
print(f"1/eps_inf - 1/eps_s: {pekar:.6f}")
print(f"Example ionic charge before electronic screening: {-q * P:.4f} e")
print(f"Isolated frozen neutral energy: {isolated:.4f} eV")
for edge, value in zip(edges, raw):
    print(f"L={edge:.1f} nm: raw {value:.4f}, 1/L correction "
          f"{leading(edge):.4f}, sum {value + leading(edge):.4f} eV")
print(f"L^-3 term at example edge: {cubic_term(L):.4f} eV")
print(f"Cell energy shift, cutoff 13 to 16: {cutoff_shift:.1e} eV")
for c in (0, 1, 2):
    print(f"Correction in q=2 lattice, q_new={c}: {leading(L, c):.4f} eV")
print(f"Correction of vertical (2+/+) level: "
      f"{leading(L, 1) - leading(L, 2):.4f} eV")
print(f"Electrostatics alone, neutral: {leading(L) * P:.4f} eV")
print(f"Edge for {target:.1f} eV error: {edge_needed:.2f} nm")
print(f"Atoms in that cell at {atom_density:.0f} per nm^3: "
      f"{atom_density * edge_needed**3:.1e}")
print(f"Correction, eps_inf +-5%, eps_s +-20% axes: {anisotropic:.4f} eV")
print(f"Correction if eps_s = {eps_s_high:.0f}: {high_eps:.4f} eV")
print(f"Elastic images ({bulk_modulus / 1e9:.0f} GPa, "
      f"{volume_change:.2f} nm^3): {elastic:.3f} eV")
print(f"Field of isolated charge at L/2: {field_mid:.2f} MV/cm")
print(f"Ionic displacement at L/2: {displacement:.4f} nm")
print(f"Carriers, band density: {carriers:.1e}, {band_density:.1e} cm^-3")
print(f"Debye length at {temperature:.0f} K: {debye:.1f} nm")
print(f"Energy stored beyond Debye length: {tail_carriers:.4f} eV")
print(f"Energy beyond half of {film:.0f} nm film: {tail_film:.4f} eV")
print(f"Vertical energy spread, {phonon:.2f} eV phonon: {spread:.3f} eV")
print(f"Phonon period: {period:.0f} fs")
print(f"Hydrogenic radius, unit charge, mass {mass:.1f} m_e: {bohr:.2f} nm")
print(f"Fermi energy of 2 band electrons per cell: {fermi:.2f} eV")
print("no test failed")
```

It prints:

```
Madelung constant, reciprocal sum: 2.837297
Madelung constant, direct sum: 2.837301
Madelung shift, cutoff 8 to 10: 5.8e-13
Lattice model eps_inf, eps_s: 3.9496, 8.1113
Lattice 1/L slope, q_new=+0: -0.014666, formula -0.014666
Lattice 1/L slope, q_new=+1: -0.013917, formula -0.013918
Lattice 1/L slope, q_new=-1: -0.072583, formula -0.072581
Lattice 1/L slope, q_new=+2: -0.070336, formula -0.070337
Largest relative slope error, cells 8-16: 2.9e-03
Largest relative slope error, cells 12-24: 5.1e-05
Slope from electrostatics alone, q_new=0: -0.007525
Ionic charge before screening, lattice: -0.51308 q
Ionic charge before screening, formula: -0.51308 q
Example q, eps_inf, eps_s: 2, 4.0, 12.0
Example Gaussian width, cell edge: 0.15, 1.2 nm
e^2/(4 pi eps0): 1.439965 eV nm
1/eps_inf - 1/eps_s: 0.166667
Example ionic charge before electronic screening: -1.3333 e
Isolated frozen neutral energy: 1.8054 eV
L=1.0 nm: raw 0.5792, 1/L correction 1.3619, sum 1.9411 eV
L=1.2 nm: raw 0.7490, 1/L correction 1.1349, sum 1.8839 eV
L=1.6 nm: raw 0.9873, 1/L correction 0.8512, sum 1.8385 eV
L=2.4 nm: raw 1.2477, 1/L correction 0.5674, sum 1.8152 eV
L^-3 term at example edge: 0.0785 eV
Cell energy shift, cutoff 13 to 16: 3.3e-15 eV
Correction in q=2 lattice, q_new=0: 1.1349 eV
Correction in q=2 lattice, q_new=1: 0.4256 eV
Correction in q=2 lattice, q_new=2: 0.5674 eV
Correction of vertical (2+/+) level: -0.1419 eV
Electrostatics alone, neutral: 0.7566 eV
Edge for 0.1 eV error: 13.62 nm
Atoms in that cell at 80 per nm^3: 2.0e+05
Correction, eps_inf +-5%, eps_s +-20% axes: 1.1336 eV
Correction if eps_s = 16: 1.2768 eV
Elastic images (100 GPa, 0.01 nm^3): 0.036 eV
Field of isolated charge at L/2: 6.67 MV/cm
Ionic displacement at L/2: 0.0033 nm
Carriers, band density: 1.0e+17, 4.1e+18 cm^-3
Debye length at 300 K: 13.1 nm
Energy stored beyond Debye length: 0.0367 eV
Energy beyond half of 30 nm film: 0.0320 eV
Vertical energy spread, 0.05 eV phonon: 0.348 eV
Phonon period: 83 fs
Hydrogenic radius, unit charge, mass 0.3 m_e: 2.12 nm
Fermi energy of 2 band electrons per cell: 1.34 eV
no test failed
```
